Bulk Diffusion and the Survival of Buried Alloys in a Miscibility Gap

**Problem**

A buried semiconductor alloy is held at 800 K for one hour. Its bulk interdiffusion coefficient is given as 1 × 10⁻²⁰ cm²/s. Its composition, x = 0.50, lies inside a miscibility gap, so separation into two phases would lower its free energy.

(a) How far do atoms spread, and in what sense is that distance below one angstrom?

(b) How fast could the alloy unmix if strain did not oppose it?

(c) What does coherency strain change, and when does the explanation of survival fail?

Use a GaAsSb-like model in which As and Sb share one fcc sublattice. The rough parameters are end-member lattice constants of 0.565 and 0.610 nm, a mixing energy Ω = 0.180 eV per mixed site, and elastic constants C₁₁ = 105 GPa and C₁₂ = 47 GPa. The diffusion coefficient is posed, not measured for this alloy.

**What the diffusion coefficient means**

Inside the unstable part of a miscibility gap, and without strain, composition differences of long wavelength grow. The true interdiffusion coefficient is then negative, as shown below, and √(2Dt) with a negative D is not a length. I therefore read the given D as a positive kinetic coefficient: it describes the same atomic hops with the mixing energy switched off, and both species are assumed to hop equally often. The other possible reading, in which the given number is the magnitude of the negative coefficient, appears in the table.

**Solution (a): the spread**

Let p(z,t) be the probability density for an atom's displacement z along one axis. It obeys

∂p/∂t = D ∂²p/∂z².

Multiply by z² and integrate over z. Two integrations by parts, with p vanishing far away, move both derivatives onto z², whose second derivative is 2. Since p integrates to one,

d⟨z²⟩/dt = 2D, so ⟨z²⟩ = 2Dt.

The one-axis root-mean-square (rms) spread is therefore

s = √(2Dt).

Because 1 cm² = 10¹⁴ nm², D = 10⁻⁶ nm²/s. In 3600 s,

Dt = 0.0036 nm²,

s = √(0.0072 nm²) = 0.085 nm = 0.85 Å.

The three axes contribute equally, so the full three-dimensional rms displacement is √(6Dt) = 0.147 nm, which is more than one angstrom. "Sub-angstrom" is true of the one-axis spread, the relevant measure for the blurring of a flat interface.

In a continuum, an initially sharp edge becomes a step averaged over a Gaussian of width s. Its composition follows the cumulative normal distribution of z/s, and s is half the distance between the 16 % and 84 % points.

A crystal has no sites 0.085 nm apart, so this average needs an atomic reading. The alloy lattice constant is a = 0.5875 nm, and a nearest-neighbour hop on the sublattice has length

d = a/√2 = 0.4154 nm.

Let Γ be the hop rate per atom. After N = Γt independent hops on average, the mean-square displacement is Nd², because the cross terms between different hops average to zero. Setting this equal to 6Dt gives

Γ = 6D/d² = 3.48 × 10⁻⁵ s⁻¹,

N = 6Dt/d² = 0.0216/0.4154² = 0.125.

For independent hops, this means about one hop for every eight atoms. Hops carried by vacancies are often reversed, so the same D would then need somewhat more of them. Most atoms have not moved at all, and a few have moved by a whole site.

A bound on the displaced fraction P does not need independent hops. Every displaced atom is at least d from its starting site, so the mean-square displacement is at least Pd². Hence

P ≤ 6Dt/d² = 0.125.

A simulated walk with independent hops gives 11.6 %, within the bound.

The same picture applies to a sharp (001) interface. Of the twelve possible hops, four lead to the next plane on a given side, so an atom crosses to that side at rate Γ/3. To first order, the exchange in the plane next to the interface is N/3, or about 4 % of the composition step. Solving the layer-by-layer hopping equations, repeated hops included, gives 3.9 %. These values leave out the mixing energy. With the biased exchange of part (b) the result depends on the step: 1.7 % between the pure end members and 2.7 % between the two equilibrium phases.

**Solution (b): the speed of unmixing**

*The driving force.* In a mean-field regular solution, the free energy of mixing per site is

f(x) = Ωx(1−x) + kT[x ln x + (1−x) ln(1−x)].

The first term favours separation when Ω is positive; the second, from entropy, favours mixing. Differentiating,

f′(x) = Ω(1−2x) + kT ln[x/(1−x)],

f″(x) = kT/[x(1−x)] − 2Ω.

Since f is symmetric about x = 1/2, the common tangent that fixes the two equilibrium phases is horizontal. Solving f′ = 0 away from the centre, with kT = 0.0689 eV, gives x = 0.122 and x = 0.878. Complete separation of the x = 0.50 alloy into these phases gains 0.0035 eV per site, without strain or interface energy.

Define the driving ratio

A = 2Ωx(1−x)/(kT).

Then f″ = kT(1−A)/[x(1−x)], which is negative for A > 1. Here

A = 2 × 0.180 × 0.25/0.06894 = 1.31,

so the alloy is inside the spinodal, the region where even a small composition wave can lower the free energy. At x = 1/2, the condition A = 1 gives the critical temperature Ω/(2k) = 1044 K of this unstrained model.

*The kinetics.* Each site has twelve neighbours. Let x_i be the mean composition of site i and X_i the average composition of its neighbours. The regular-solution energy is

E = (Ω/12) Σ_pairs [x_i(1−x_j) + x_j(1−x_i)].

For a uniform alloy there are six pairs per site, each contributing 2x(1−x)Ω/12. The total is Ωx(1−x), as required. The energy change per unit composition at site i is

h_i = ∂E/∂x_i = Ω(1−2X_i).

Take the net exchange flux from i to a neighbour j to be

J_ij = (Γ/12)[x_i(1−x_j)e^b − x_j(1−x_i)e^(−b)],

b = (h_i−h_j)/(2kT).

The flux vanishes when h + kT ln[x/(1−x)] is the same on both sites. That quantity is the exchange chemical potential, so the rates respect equilibrium.

Now write x_i = x + u_i, with u_i small, and let U_i be the neighbour average of u. Without the exponentials, the bracket is

x_i(1−x_j) − x_j(1−x_i) = x_i − x_j = u_i − u_j.

To first order, the exponentials add 2b x(1−x). Since h_i−h_j = −2Ω(U_i−U_j), this addition is

x(1−x)(h_i−h_j)/(kT) = −A(U_i−U_j).

Composition at i falls by the sum of the outward fluxes:

du_i/dt = −(Γ/12) Σ_j [(u_i−u_j) − A(U_i−U_j)].

Insert a wave with wavevector q. Let g be the average of cos(q·r) over the twelve neighbour vectors r. Averaging the wave over neighbours multiplies it by g, because each neighbour has an opposite partner and the sine parts cancel. Thus U = gu. Summed over the twelve neighbours, the first term gives 12(1−g)u and the second gives −12Ag(1−g)u; the factor 12 cancels the 1/12 in front. The amplitude therefore grows as e^(Rt), with

R = Γ(1−g)(Ag−1).

For long waves, cubic symmetry gives the neighbour average of (q·r)² as q²d²/3. Hence 1−g ≈ q²d²/6, and

R ≈ (Γd²/6)(A−1)q² = −D(1−A)q².

Ordinary diffusion damps a wave at rate (diffusion coefficient) × q², so the true interdiffusion coefficient is D(1−A) = −3.1 × 10⁻²¹ cm²/s. The hops are not reversed in time: their energetic bias carries each species towards regions already rich in it.

*The fastest wave.* Setting dR/dg = 0 gives

−(Ag−1) + A(1−g) = 0,

g = (1+1/A)/2.

At this value 1−g = (A−1)/(2A) and Ag−1 = (A−1)/2. Therefore

R_max = Γ(A−1)²/(4A),

R_max t = N(A−1)²/(4A).

The second line connects the spread to survival. The number of e-foldings is the number of hops per atom times a factor set by the driving force. With A = 1.3055 that factor is 0.0179, so one e-folding takes about 56 hops per atom, whereas the hour supplies 0.125. The result is

R_max = 6.2 × 10⁻⁷ s⁻¹, 1/R_max = 18.6 days.

In one hour the amplitude of the fastest wave grows by 0.22 % of its initial value. A stronger driving force does not easily overcome this: at the same Γ, one e-folding in the hour would require (A−1)²/(4A) = 1/0.125, or A near 34.

The wavelength sets the distance over which composition must be rearranged. For a wave along [001], four neighbours lie in the same plane and eight in planes a/2 away, so

g = [1 + 2cos(qa/2)]/3.

The fastest wave has g = 0.883, hence cos(qa/2) = 0.824 and a wavelength of 3.07 nm. This is far larger than the one-axis spread of 0.085 nm.

Linear theory describes the start of unmixing. To follow it further, the full exchange equations were solved for an imposed wave ten planes long with initial amplitude 0.010 in x. Its largest deviation from the mean reached 0.189, half the distance from x = 0.50 to an equilibrium phase, after 59 days. This time belongs to that chosen initial wave. A real random alloy already contains fluctuations, and thermal noise renews them; the mean-field equations omit both. Local rearrangement is therefore faster than the 0.22 % gain suggests. For a random occupation of sites with energy Ω/12 per unlike pair and symmetric swap rates, the initial growth raises the rms fluctuation in the hour by about 2 % at a period of ten planes and about 5 % at four to five planes. The small number of hops still limits the change to this modest size.

Two limits show the range of the argument. As A approaches 1 from above, R_max falls as Γ(A−1)²/4 and the fastest wavelength grows without limit. For 0 < A < 1, every small wave decays, because g cannot exceed 1 and Ag therefore stays below 1. An alloy can still be inside the miscibility gap there, but it must form a sufficiently large nucleus of a new phase. The growth formula does not describe nucleation, though nucleation also needs atoms to move.

**Solution (c): strain and the limits of survival**

*Coherency strain.* If the lattice planes remain continuous, regions of different composition must share an in-plane lattice constant. The relative lattice change per unit composition is

η = (0.610−0.565)/0.5875 = 0.0766.

For in-plane strain ε and normal strain e, the elastic energy density of a cubic crystal on (001) is

W = ½C₁₁(2ε²+e²) + C₁₂(ε²+2εe).

The layer is free to relax along its normal, so ∂W/∂e = C₁₁e + 2C₁₂ε = 0 and e = −2C₁₂ε/C₁₁. Substitution gives

W = Yε², Y = C₁₁ + C₁₂ − 2C₁₂²/C₁₁ = 109.9 GPa.

A composition change δx produces ε of magnitude ηδx. With v = a³/4 = 0.0507 nm³ per mixed site, the elastic energy per site is Yvη²(δx)². Its second derivative is

2η²Yv = 0.408 eV.

The chemical curvature is f″ = −0.084 eV, so the total is +0.324 eV. In this model, a coherent wave along [001] decays instead of growing. Cooling would not restore the instability with these parameters held fixed: the most negative chemical curvature possible is −2Ω = −0.360 eV, smaller in magnitude than the strain term. This margin is thin for rough parameters: it vanishes if Ω exceeds 0.204 eV. The [001] result also covers other wave directions only if [001] is the elastically softest one, which requires C₄₄ > (C₁₁−C₁₂)/2 = 29 GPa; a value near 50 GPa, typical of GaAs and GaSb, satisfies this.

Stability against small coherent waves does not prove that the mixed alloy is the state of lowest free energy. Phases that relax their misfit, for example through dislocations, could still recover the chemical gain if it exceeds the cost of the interfaces and defects. The gain of 0.0035 eV per site is about 1.1 × 10⁷ J/m³, so even an interface cost of only 0.1 J/m² would be repaid only if there were more than about 9 nm of layer per interface. That route therefore requires transport over several nanometres or more, which slow bulk diffusion obstructs. Two separate barriers thus protect the buried layer: strain opposes coherent unmixing, and scarce hops delay unmixing of either kind. The 18.6-day estimate leaves strain out, so within this model slow kinetics alone protects the alloy for an hour.

*A few cases.* The e-folding times below omit strain. The hot case uses a rough activation energy of 3.5 eV for D and keeps Ω fixed.

| Case | Duration | One-axis spread | Shortest e-folding time |
|---|---|---|---|
| Given D is kinetic, 800 K | 1 h | 0.085 nm | 18.6 days |
| Given D is the magnitude of the negative coefficient, 800 K | 1 h | 0.154 nm | 5.7 days |
| Kinetic D extrapolated to 900 K | 1 h | 1.42 nm | 5.1 h |
| Growing surface, rough D = 10⁻¹² cm²/s | 1.06 s | 14.5 nm | not calculated |

In the second case the kinetic coefficient is 10⁻²⁰/(A−1) = 3.3 × 10⁻²⁰ cm²/s. The spread is then no longer sub-angstrom, but the alloy still survives the hour.

The third case shows how survival can fail. An increase of 100 K multiplies D by 282. It also weakens the driving force, lowering A from 1.31 to 1.16, so the growth rate rises by a factor of about 90 rather than 282. In the mean-field model without strain, a day at 900 K would allow several e-foldings. This case depends on treating Ω as an effective mean-field parameter. If Ω/12 were instead the exact energy of each unlike neighbour pair, correlations between atoms would lower the critical temperature from 1044 K to about 850 K, and the alloy would stay mixed at 900 K. Cooling acts the other way: extrapolating the same activation law to 300 K lowers D by about 37 powers of ten. So long an extrapolation is no prediction of D, but it shows why thermally activated bulk unmixing is negligible in room-temperature storage within this model.

The last case concerns the alloy before burial. At a growth rate of 1.0 μm/h, one plane 0.294 nm thick is added in 1.06 s. In that time surface atoms can spread by 14.5 nm along one axis, several times the 3.07 nm wavelength. Slow bulk diffusion therefore cannot explain why the surface deposited a mixed alloy. That depends on how atoms arrive and attach, and on surface energies and strain, none of which is treated here. If one species segregates to the surface and is incorporated late, the resulting composition profile is also preserved after burial.

*Comparison with real layers.* The lattice, elastic and mixing parameters are rough values for a GaAsSb-like alloy, and 800 K is a plausible epitaxial growth temperature. One insecure assumption is a constant D with no excess defects. Implantation damage or heavy doping can supply extra point defects and speed up intermixing. At fixed temperature and A, a hundredfold larger D would raise the one-hour spread to 0.85 nm and shorten the unstrained e-folding time to about 4.5 h. For one e-folding in one hour, D would have to be about 450 times the given value, near 4.5 × 10⁻¹⁸ cm²/s. Survival inside the gap is thus a statement about a particular temperature, time and defect population. The numerical output lists the values used.

Computed values

```
Kinetic diffusion coefficient D: 1.0e-20 cm2/s
Time: 3600 s
Product D t: 0.0036 nm2
One-axis rms spread: 0.0849 nm = 0.849 angstrom
Three-dimensional rms displacement: 0.1470 nm
End-member lattice constants (rough): 0.565, 0.610 nm
Alloy lattice constant: 0.5875 nm
Plane spacing: 0.2937 nm
Hop length: 0.4154 nm
Hop rate per atom: 3.477e-05 1/s
Mean hops per atom in the hour: 0.1252
Displaced fraction, random walk: 11.6 %
Exchange in the plane at a sharp edge: 3.92 %
Temperature: 800 K
Thermal energy kT: 0.06894 eV
Composition x: 0.50
Mixing parameter Omega (rough): 0.180 eV
Critical temperature without strain: 1044 K
Gap limits in x: 0.122 and 0.878
Energy gain of separation per site: 0.00350 eV
Driving ratio A: 1.3055
True interdiffusion coefficient: -3.055e-21 cm2/s
Fastest wavelength along [001]: 3.07 nm
Maximum growth rate: 6.214e-07 1/s
Shortest e-folding time: 18.6 days
Wave amplitude gain in the hour: 0.224 %
Imposed wave amplitude in x: 0.010
Period of imposed wave: 10 planes
Target amplitude in x: 0.189
Time to target amplitude: 59.0 days
Elastic constants C11, C12 (rough): 105, 47 GPa
Biaxial modulus: 109.9 GPa
Relative lattice change per unit x: 0.0766
Volume per mixed site: 0.05069 nm3
Chemical curvature f'': -0.0842 eV
Coherency-strain curvature: 0.4081 eV
Total coherent curvature: 0.3239 eV
Activation energy (rough): 3.5 eV
Hot anneal temperature: 900 K
Hot anneal factor on D: 282
Hot anneal spread in one hour: 1.42 nm
Hot anneal e-folding time, no strain: 5.1 h
Storage temperature: 300 K
log10 of storage factor on D: -36.7
Other reading of D, kinetic value: 3.27e-20 cm2/s
Other reading of D, one-axis spread: 0.154 nm
Other reading of D, e-folding time: 5.7 days
Surface diffusion coefficient (rough): 1.0e-12 cm2/s
Growth rate (rough): 1.0 um/h
Time to grow one plane: 1.06 s
One-axis surface spread in that time: 14.5 nm
```
